**Linewidth enhancement factor of a quantum-dot ensemble**

For dots with equal inversion, a symmetric single-peaked distribution of transition energies and a Lorentzian homogeneous line, the linewidth enhancement factor α vanishes at the gain peak. An excited transition higher by Δ adds about r/(ΔI0), where r is its differential strength relative to the ground transition and I0 is the peak of the ground line function. The program propagates a density matrix in time and asserts that its response agrees with the susceptibility formula. It also asserts that α vanishes at the peak for box, triangular and Gaussian distributions, and that it does not for a two-humped and a skewed one. Direct ensemble sums, with a numerical peak search and finite differences in the Fermi level, are asserted to agree with the closed formula for α at four fillings. For the example at 300 K and ground occupation 0.8, the output shows α = 0.677 at the gain peak. A Fermi level common to all dots raises this to 0.869, the largest change among the neglected effects that the program sizes.

## Numerical check

```python
# Result under test: dots with equal inversion, a symmetric single-peaked
# distribution of transition energies and a Lorentzian homogeneous line have
# linewidth enhancement factor alpha = 0 at their gain peak.  An excited
# transition higher by SPLIT adds about r/(SPLIT*I0).
# alpha = -2 k0 (dn/dN)/(dg/dN); fields vary as exp(-i omega t).
# r  : differential strength of excited relative to ground transition
# I0 : peak of Im L, L(d) = integral p(x)/(x - d - i GAMMA) dx
# Energies in meV, lengths in nm; detuning d is measured from the line centre.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import wofz, expit

SIGMA, GAMMA, SPLIT, STRENGTH = 15.0, 5.0, 70.0, 2.0
TEMPERATURE, WAVELENGTH = 300.0, 1300.0
KB = const.k / const.e * 1e3
KT = KB * TEMPERATURE
E0 = const.h * const.c / (WAVELENGTH * 1e-9) / const.e * 1e3
F_MAIN = 0.8

# ---- density matrix of one dot in a weak oscillating field ----
w0, drive, gam, field, inv = 1.0, 0.97, 0.05, 1e-4, 0.6


def liouville(t, y):
    rho = y.reshape(2, 2)
    v = -field * np.cos(drive * t)
    ham = np.array([[0, v], [v, w0]])
    out = -1j * (ham @ rho - rho @ ham)
    out[0, 1] -= gam * rho[0, 1]
    out[1, 0] -= gam * rho[1, 0]
    return out.ravel()


period = 2 * np.pi / drive
times = 400 + np.arange(400) * period / 40
start = np.diag([(1 - inv) / 2, (1 + inv) / 2]).astype(complex).ravel()
sol = solve_ivp(liouville, (0, times[-1] + 0.1), start, t_eval=times,
                method="DOP853", rtol=1e-8, atol=1e-12)
dipole = (sol.y[1] + sol.y[2]).real
response_num = 2 * np.mean(dipole * np.exp(1j * drive * times)) / field
response_formula = -inv * (1 / (w0 - drive - 1j * gam)
                           + 1 / (w0 + drive + 1j * gam))
bloch_error = abs(response_num / response_formula - 1)
assert bloch_error < 1e-3

# ---- general distributions, summed dot by dot ----
x = np.linspace(-150, 150, 6001)


def gauss(center, width):
    return np.exp(-0.5 * ((x - center) / width) ** 2) / width


def line_sum(weights, d):
    return np.sum(weights / (x - d - 1j * GAMMA)) / np.sum(weights)


def maximum(function, low, high):
    return minimize_scalar(lambda d: -function(d), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-8}).x


def peak_alpha(weights, low=-40, high=40):
    d = maximum(lambda q: line_sum(weights, q).imag, low, high)
    value = line_sum(weights, d)
    return d, value.real / value.imag


box = (abs(x) <= 25.0 + 1e-9).astype(float)
triangle = np.clip(1 - abs(x) / 40, 0, None)
symmetric_alphas = []
for shape in (box, triangle, gauss(0, SIGMA)):
    d, a = peak_alpha(shape, -37, 41)
    symmetric_alphas.append(abs(a))
    assert abs(a) < 1e-3 and abs(d) < 0.05
for d in (0.0, 10.0, 30.0):
    arctans = (np.arctan((25 - d) / GAMMA)
               + np.arctan((25 + d) / GAMMA)) / 50
    assert abs(line_sum(box, d).imag / arctans - 1) < 3e-3
two_humps = gauss(-25, 10) + gauss(25, 10)
low_hump = peak_alpha(two_humps, -45, -10)
high_hump = peak_alpha(two_humps, 10, 45)
assert low_hump[1] > 0.05 and high_hump[1] < -0.05
skewed = 0.7 * gauss(0, 12) + 0.3 * gauss(25, 20)
skew_peak = peak_alpha(skewed)
assert abs(skew_peak[1]) > 0.02


# ---- closed forms for the Gaussian ensemble ----
def line(d):
    z = (d + 1j * GAMMA) / (SIGMA * np.sqrt(2))
    return 1j * np.sqrt(np.pi / 2) / SIGMA * wofz(z)


def line_slope(d):
    return -(1 + (d + 1j * GAMMA) * line(d)) / SIGMA**2


I0 = line(0).imag
R_SLOPE = -(1 - GAMMA * I0) / SIGMA**2
I_CURV = -(I0 + GAMMA * R_SLOPE) / SIGMA**2
for d in (0.0, -20.0, -SPLIT):
    assert abs(line_sum(gauss(0, SIGMA), d) / line(d) - 1) < 1e-6
    diff = (line(d + 0.01) - line(d - 0.01)) / 0.02
    assert abs(diff / line_slope(d) - 1) < 1e-4
curv_num = (line(0.1).imag - 2 * I0 + line(-0.1).imag) / 0.01
assert abs(curv_num / I_CURV - 1) < 1e-3
assert abs(line_slope(0).real / R_SLOPE - 1) < 1e-10
expansion = (1 + (SIGMA**2 - GAMMA**2) / SPLIT**2) / SPLIT
assert abs(expansion / line(-SPLIT).real - 1) < 0.01


def ratio_r(f, kt=KT):
    b = np.exp(-SPLIT / (2 * kt))
    return STRENGTH * b / (1 - f * (1 - b)) ** 2


def alpha_formula(d, r, split=SPLIT):
    total = line(d) + r * line(d - split)
    return total.real / total.imag


def inversions(f):
    odds = f / (1 - f)
    b = np.exp(-SPLIT / (2 * KT))
    return 2 * f - 1, 2 * b * odds / (1 + b * odds) - 1


# ---- direct ensemble with Fermi filling, derivative by differences ----
P = gauss(0, SIGMA) / np.sum(gauss(0, SIGMA))


def ensemble(d, fermi, common=False, strength=STRENGTH, kt=KT):
    level = x / 2 if common else 0 * x
    w_g = 2 * expit((fermi - level) / kt) - 1
    w_e = 2 * expit((fermi - level - SPLIT / 2) / kt) - 1
    return -np.sum(P * (w_g / (x - d - 1j * GAMMA)
                        + strength * w_e / (x + SPLIT - d - 1j * GAMMA)))


def direct_alpha(f, use_energy=False, kt=KT, **options):
    fermi = kt * np.log(f / (1 - f))

    def gain(d):
        factor = (E0 + d) / E0 if use_energy else 1.0
        return -factor * ensemble(d, fermi, kt=kt, **options).imag
    d = maximum(gain, -25, 25)
    h = 1e-3 * kt
    change = (ensemble(d, fermi + h, kt=kt, **options)
              - ensemble(d, fermi - h, kt=kt, **options))
    return d, change.real / change.imag


table = []
for f in (0.6, 0.7, 0.8, 0.85):
    w_g, w_e = inversions(f)
    r = ratio_r(f)
    shift_est = (STRENGTH * w_e * line_slope(-SPLIT).imag
                 / (w_g * abs(I_CURV)))
    d_peak, a_direct = direct_alpha(f)
    a_peak = alpha_formula(d_peak, r)
    assert abs(a_direct - a_peak) < 1e-4
    assert abs(shift_est - d_peak) < 0.08
    table.append((f, r, w_e, d_peak, alpha_formula(0, r), a_direct))
assert abs(direct_alpha(F_MAIN, strength=0.0)[1]) < 1e-4
r_main = ratio_r(F_MAIN)
assert abs(r_main / (700 * I0) / alpha_formula(0, r_main, 700.0) - 1) < 3e-3
d_main, alpha_main = direct_alpha(F_MAIN)
estimate = r_main / (SPLIT * I0)

# ---- filling at which the excited gain peak overtakes ----
b = np.exp(-SPLIT / (2 * KT))
odds = (3 * (1 - b) + np.sqrt(9 * (1 - b) ** 2 + 4 * b)) / (2 * b)
f_cross = odds / (1 + odds)


def peak_difference(f):
    w_g, w_e = inversions(f)

    def gain(d):
        return w_g * line(d).imag + STRENGTH * w_e * line(d - SPLIT).imag
    return (gain(maximum(gain, -20, 20))
            - gain(maximum(gain, SPLIT - 20, SPLIT + 20)))


assert abs(brentq(peak_difference, 0.8, 0.97) - f_cross) < 1e-5

# ---- absolute gain, and alpha from the complex refractive index ----
DIPOLE, DENSITY, THICK, INDEX = 0.6, 5e-4, 5.0, 3.5
e2_eps = const.e / const.epsilon_0 * 1e12
chi_scale = 2 * DENSITY / THICK * e2_eps * DIPOLE**2
k0 = 2 * np.pi / WAVELENGTH
fermi_main = KT * np.log(F_MAIN / (1 - F_MAIN))


def complex_index(fermi):
    return np.sqrt(INDEX**2 + chi_scale * ensemble(d_main, fermi))


chi_main = chi_scale * ensemble(d_main, fermi_main)
gain_cm = -k0 / INDEX * chi_main.imag * 1e7
gain_exact = -2 * k0 * complex_index(fermi_main).imag * 1e7
dn = complex_index(fermi_main + 0.02) - complex_index(fermi_main - 0.02)
alpha_index = -2 * k0 * dn.real / (-2 * k0 * dn.imag)
assert abs(gain_cm / gain_exact - 1) < 0.01
assert abs(alpha_index - alpha_main) < 0.01

# ---- sizes of neglected effects at the main filling ----
denominator = I0 + r_main * line(-SPLIT).imag
d_common_gs, a_common_gs = direct_alpha(F_MAIN, common=True, strength=0.0)
d_common, a_common = direct_alpha(F_MAIN, common=True)
a_hot_limit = direct_alpha(F_MAIN, common=True, strength=0.0, kt=100 * KT)[1]
assert abs(a_common_gs) > 0.05 and abs(a_hot_limit) < 0.01


def occupations(number, split):
    def count(mu):
        return 2 * expit(mu / KT) + 4 * expit((mu - split) / KT) - number
    mu = brentq(count, -600, 900, xtol=1e-11)
    return np.array([expit(mu / KT), expit((mu - split) / KT)])


number = 2 * F_MAIN + 4 * (1 + inversions(F_MAIN)[1]) / 2


def r_from_splits(split_e, split_h):
    h = 1e-3
    change = sum(occupations(number + h, s) - occupations(number - h, s)
                 for s in (split_e, split_h))
    return STRENGTH * change[1] / change[0]


assert abs(r_from_splits(SPLIT / 2, SPLIT / 2) / r_main - 1) < 1e-4
a_unequal = alpha_formula(0, r_from_splits(50.0, 20.0))

RED_SHIFT = -2.5                      # line shift per unit inversion
w_main = 2 * F_MAIN - 1
a_shift = -w_main * R_SLOPE * RED_SHIFT / I0
hh = 1e-4
moved = (-(w_main + hh) * line(-RED_SHIFT * hh)
         + (w_main - hh) * line(RED_SHIFT * hh))
assert abs(moved.real / moved.imag - a_shift) < 1e-5

M_E, M_H, WL_DEPTH = 0.07, 0.4, 150.0
h2m = const.hbar**2 / const.m_e / const.e * 1e21
edge = expit((fermi_main - WL_DEPTH) / KT)


def filling_slope(e):
    q = expit((fermi_main - WL_DEPTH - e) / KT)
    return q * (1 - q) / KT


assert abs(quad(filling_slope, 0, 40 * KT)[0] / edge - 1) < 1e-6
slopes = [m / (np.pi * h2m) * edge / DENSITY for m in (M_E, M_H)]
w_slope = 2 * F_MAIN * (1 - F_MAIN) / KT
a_wl = sum(slopes) / (2 * w_slope * 2 * WL_DEPTH * denominator)
a_plasma = (h2m / E0**2 * (slopes[0] / M_E + slopes[1] / M_H)
            / (2 * DIPOLE**2 * w_slope * denominator))
# free charge of unit mass under force cos(1.3 t): displacement -cos/1.3^2
move = -np.cos(1.3 * (0.4 + np.array([-1e-3, 0, 1e-3]))) / 1.3**2
assert abs((move[0] - 2 * move[1] + move[2]) / 1e-6 - np.cos(0.52)) < 1e-5
a_counter = (1 / (2 * E0) + r_main / (2 * E0 + SPLIT)) / denominator
d_energy, a_energy = direct_alpha(F_MAIN, use_energy=True)
a_350 = alpha_formula(0, ratio_r(F_MAIN, KB * 350))

# ---- output ----
print(f"wavelength {WAVELENGTH:.0f} nm, photon energy {E0:.1f} meV")
print(f"sigma {SIGMA} meV, FWHM {SIGMA*np.sqrt(8*np.log(2)):.1f} meV")
print(f"Gamma {GAMMA} meV, splitting {SPLIT} meV, strength s {STRENGTH}")
print(f"T {TEMPERATURE:.0f} K, kT {KT:.2f} meV, b {b:.4f}")
print(f"density-matrix check, relative error {bloch_error:.1e}")
print(f"largest |alpha|, box/triangle/Gauss {max(symmetric_alphas):.1e}")
print("two humps: centres -25, +25 meV, sigma 10 meV each")
print(f" lower peak {low_hump[0]:.2f} meV, alpha {low_hump[1]:.3f}")
print(f" upper peak {high_hump[0]:.2f} meV, alpha {high_hump[1]:.3f}")
print("skewed: 0.7 at 0 (sigma 12) + 0.3 at 25 (sigma 20) meV")
print(f" peak {skew_peak[0]:.2f} meV, alpha {skew_peak[1]:.3f}")
print(f"I0 {I0:.5f} /meV, R'(0) {R_SLOPE:.6f} /meV^2")
print(f"I''(0) {I_CURV:.4e} /meV^3")
print(f"R(-split) {line(-SPLIT).real:.5f} /meV, expansion {expansion:.5f}")
print(f"I(-split) {line(-SPLIT).imag:.5f} /meV")
print(f"r limits: empty {STRENGTH*b:.3f}, full {STRENGTH/b:.3f}")
print("f, r, w_E, peak shift (meV), alpha centre, alpha peak")
for row in table:
    print(" %.2f %.3f %.3f %.3f %.3f %.3f" % row)
print(f"main f {F_MAIN}: w_G {w_main:.2f}, r {r_main:.3f}")
print(f" estimate r/(split*I0) {estimate:.3f}")
print(f" alpha at gain peak {alpha_main:.3f}")
print(f" linewidth factor 1+alpha^2 {1+alpha_main**2:.3f}")
print(f"excited peak overtakes at f {f_cross:.4f}")
print(f"dipole length {DIPOLE} nm, dots {DENSITY*1e14:.1e} /cm2")
print(f"layer {THICK} nm, background index {INDEX}")
print(f"material gain {gain_cm:.0f} /cm, alpha via index {alpha_index:.3f}")
print("neglected effects at main f:")
print(f" common Fermi level, ground only: alpha {a_common_gs:.3f}")
print(f"  its gain peak at {d_common_gs:.2f} meV")
print(f"  same at 100 times kT: alpha {a_hot_limit:.4f}")
print(f" common Fermi level, with excited: alpha {a_common:.3f}")
print(f"  its gain peak at {d_common:.2f} meV")
print(f" splittings 50 (e) and 20 (h) meV: alpha {a_unequal:.3f}")
print(f" line shift {RED_SHIFT} meV per unit w, ground only: adds {a_shift:.3f}")
print(f" wetting layer: masses {M_E}, {M_H}, depth {WL_DEPTH:.0f} meV")
print(f"  filling at one fixed detuning adds {a_wl:.3f}, plasma adds {a_plasma:.3f}")
print(f" counter-rotating term adds {a_counter:.3f}")
print(f" gain prefactor E: adds {a_energy-alpha_main:.4f}")
print(f"  peak moves by {d_energy-d_main:.3f} meV")
print(f" at 350 K, same f: alpha {a_350:.3f}")
print("all good")
```

Printed output:

```
wavelength 1300 nm, photon energy 953.7 meV
sigma 15.0 meV, FWHM 35.3 meV
Gamma 5.0 meV, splitting 70.0 meV, strength s 2.0
T 300 K, kT 25.85 meV, b 0.2582
density-matrix check, relative error 6.0e-05
largest |alpha|, box/triangle/Gauss 3.4e-09
two humps: centres -25, +25 meV, sigma 10 meV each
 lower peak -24.82 meV, alpha 0.219
 upper peak 24.82 meV, alpha -0.219
skewed: 0.7 at 0 (sigma 12) + 0.3 at 25 (sigma 20) meV
 peak 1.53 meV, alpha 0.071
I0 0.06526 /meV, R'(0) -0.002994 /meV^2
I''(0) -2.2352e-04 /meV^3
R(-split) 0.01496 /meV, expansion 0.01487
I(-split) 0.00120 /meV
r limits: empty 0.516, full 7.745
f, r, w_E, peak shift (meV), alpha centre, alpha peak
 0.60 1.677 -0.442 -0.792 0.373 0.404
 0.70 2.235 -0.248 -0.230 0.492 0.500
 0.80 3.124 0.016 0.010 0.677 0.677
 0.85 3.783 0.188 0.101 0.810 0.807
main f 0.8: w_G 0.60, r 3.124
 estimate r/(split*I0) 0.684
 alpha at gain peak 0.677
 linewidth factor 1+alpha^2 1.458
excited peak overtakes at f 0.9004
dipole length 0.6 nm, dots 5.0e+10 /cm2
layer 5.0 nm, background index 3.5
material gain 705 /cm, alpha via index 0.674
neglected effects at main f:
 common Fermi level, ground only: alpha 0.224
  its gain peak at -2.23 meV
  same at 100 times kT: alpha 0.0023
 common Fermi level, with excited: alpha 0.869
  its gain peak at -2.16 meV
 splittings 50 (e) and 20 (h) meV: alpha 0.687
 line shift -2.5 meV per unit w, ground only: adds -0.069
 wetting layer: masses 0.07, 0.4, depth 150 meV
  filling at one fixed detuning adds 0.091, plasma adds 0.027
 counter-rotating term adds 0.030
 gain prefactor E: adds -0.0103
  peak moves by 0.307 meV
 at 350 K, same f: alpha 0.669
all good
```
